# Half an electron per cell at the polar LaAlO3/SrTiO3 interface: test program

```python
# Result under test: a mirror-symmetric stack of planes +sigma, -sigma
# (LaO, AlO2) on a nonpolar crystal needs compensating charge sigma/2,
# with sigma = e/A: half an electron per surface cell in the thick-film limit.
# Reduced tests use sigma = epsilon_0 = 1 and plane spacing d = 1 (cell c = 2).
# q: transferred charge; u: shift of AlO2 towards the LaO plane beneath it;
# K: elastic constant, cost K*u^2 per cell and area; N: number of film cells.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ai_zeros


def film(N, q, u=0.0, below=0.5, extra=0.0):
    """Sheet positions and charges, including both compensating sheets."""
    k = np.arange(N)
    pos = np.concatenate((2.0*k, 2.0*k + 1 - u,
                          [-below, 2.0*N - below + extra]))
    charge = np.concatenate((np.ones(N), -np.ones(N), [-q, q]))
    return pos, charge


def potential(z, pos, charge):
    return -0.5*np.sum(charge*np.abs(z - pos))


def drop(N, q, u=0.0, extra=0.0):
    pos, charge = film(N, q, u, extra=extra)
    return (potential(-5.0, pos, charge)
            - potential(2.0*N + 5 + extra, pos, charge))


# Linear divergence and its removal, from explicit sums over sheets
for N in (3, 8, 20):
    assert abs(drop(N, 0.0) - N) < 1e-9
    root = brentq(lambda q: drop(N, q), 0, 1)
    assert abs(root - 0.5) < 1e-9
    root_buckled = brentq(lambda q: drop(N, q, u=0.2), 0, 1)
    assert abs(root_buckled - 0.8/2) < 1e-9
    root_extra = brentq(lambda q: drop(N, q, extra=0.7), 0, 1)
    assert abs(root_extra - 0.5*2*N/(2*N + 0.7)) < 1e-9
for N in (8, 40):
    pos, charge = film(N, 0.5, below=1.0)
    values = [potential(z, pos, charge) for z in pos]
    assert abs(np.ptp(values) - 0.5) < 1e-9

# Relaxed planes: energy from all sheet pairs plus elastic restoring energy
K = 0.3
eps_model = 1/(1 - 1/(4*K))


def energy(q, u, N, gap=0.0):
    pos, charge = film(N, q, u)
    pair = np.abs(pos[:, None] - pos[None, :])
    return -0.25*charge @ pair @ charge + K*np.sum(u**2) + gap*q


options = dict(ftol=1e-14, gtol=1e-8, maxiter=2000, maxfun=100000)
for q in (0.0, 0.2, 0.5):
    N = 5
    fit = minimize(lambda u: energy(q, u, N), np.full(N, 0.1),
                   method="L-BFGS-B", bounds=[(-0.4, 0.95)]*N,
                   options=options)
    assert np.max(np.abs(fit.x - (1 - 2*q)/(4*K))) < 1e-4
    assert abs(drop(N, q, fit.x) - 2*N*(0.5 - q)/eps_model) < 1e-3

# Joint minimum over transferred charge and all plane shifts
gap_model = 1.5
for N in (6, 20):
    fit = minimize(lambda x: energy(x[0], x[1:], N, gap_model),
                   np.r_[0.2, np.full(N, 0.3)], method="L-BFGS-B",
                   bounds=[(0, 1)] + [(-0.4, 0.95)]*N, options=options)
    expected = max(0, 0.5 - eps_model*gap_model/(2*N))
    assert abs(fit.x[0] - expected) < 1e-3


# Covalent chain: one electron pair per TiO2 or AlO2 plane in the ionic limit
def interface_flux(hop_sto, hop_lao, reverse=False, dimer=0.0, shift=0.0):
    """Jump of cell-averaged Gauss flux, and a deep film site charge, in e."""
    cells = 40
    sto = [(0, 2.0), (2, -2.0)]      # core charge, on-site energy
    lao = [(1, 3.0), (1, -3.0)]
    if reverse:
        sto, lao = sto[::-1], lao[::-1]
    core, onsite = np.array(sto*cells + lao*cells, float).T
    onsite[2*cells] += shift
    bond = np.arange(4*cells - 1)
    hop = np.where(bond < 2*cells, hop_sto,
                   hop_lao*(1 + dimer*(-1.0)**bond))
    H = np.diag(onsite) + np.diag(hop, 1) + np.diag(hop, -1)
    vectors = np.linalg.eigh(H)[1]
    site = core - 2*np.sum(vectors[:, :2*cells]**2, axis=1)
    flux = np.cumsum(site)
    jump = np.mean(flux[3*cells:3*cells+2]) - np.mean(flux[cells:cells+2])
    return jump, site[3*cells]


covalent = []
for hops in ((0.0, 0.0), (1.0, 1.5), (2.0, 2.5)):
    jump, lao_charge = interface_flux(*hops)
    assert abs(jump - 0.5) < 1e-6
    covalent.append((hops, lao_charge, jump))
assert covalent[-1][1] < 0.9          # covalency really changes site charges
assert abs(interface_flux(1.0, 1.5, shift=-0.9)[0] - 0.5) < 1e-6
p_jump = interface_flux(1.0, 1.5, reverse=True)[0]
assert abs(p_jump + 0.5) < 1e-6
broken_jump = interface_flux(1.0, 1.5, dimer=0.3)[0]
assert abs(broken_jump - 0.5) > 0.01

# Triangular-well level: finite differences against the Airy zero
airy = -ai_zeros(1)[0][0]
h = 0.01
z = h*np.arange(1, 1200)
level = eigh_tridiagonal(1/h**2 + z, np.full(len(z)-1, -0.5/h**2),
                         select="i", select_range=(0, 0))[0][0]
assert abs(level - airy*0.5**(1/3)) < 1e-4

# Two-dimensional Fermi energy: explicit state count, hbar = mass = 1
R, L = 100, 50.0
n1 = np.arange(-R, R+1)
count = np.sum(n1[:, None]**2 + n1[None, :]**2 <= R**2)
fermi = 0.5*(2*np.pi*R/L)**2
assert abs(np.pi*(2*count/L**2)/fermi - 1) < 0.01

# Two-band decay constant: transfer matrix against the interpolation formula
D, hop = 1.0, 20.0


def upper_band(k):
    off = 2*hop*np.sin(k)
    return np.linalg.eigvalsh([[D, off], [off, -D]])[-1]


inverse_mass = 2*(upper_band(1e-4) - upper_band(0))/1e-8
for E in (-0.6, 0.0, 0.5):
    cell = np.eye(2)
    for site_energy in (D, -D):
        cell = np.array([[(E-site_energy)/hop, -1], [1, 0]]) @ cell
    decay = np.log(np.max(np.abs(np.linalg.eigvals(cell))))/2
    above = E + D
    formula = math.sqrt(2*above*(1 - above/(2*D))/inverse_mass)
    assert abs(decay/formula - 1) < 0.01

# Worked example: rough material parameters; lengths in nm, energies in eV
a, c, eps_r, gap = 0.3905, 0.379, 24.0, 3.2
area = a*a
eps0 = sc.epsilon_0/sc.e*1e-9         # elementary charges per V per nm
half = 0.5/area                     # elementary charges per nm^2
bare_step = drop(4, 0.0)/4*(c/2)/(area*eps0)
field = half/(eps0*eps_r)            # V/nm
threshold = gap/(field*c)


def transferred(N, energy_gap=gap):
    return max(0.0, half - eps0*eps_r*energy_gap/(N*c))


print(f"in-plane lattice, rough: {a:.4f} nm")
print(f"film cell height, rough: {c:.3f} nm")
print(f"film relative permittivity, rough: {eps_r:.0f}")
print(f"transfer energy, rough: {gap:.1f} eV")
print(f"surface cell area: {area:.4f} nm^2")
print(f"required charge: {half*area:.3f} e/cell")
print(f"required density: {half*1e14:.3e} cm^-2")
print(f"required charge density: {half*sc.e*1e20:.2f} uC/cm2")
print(f"bare potential drop: {bare_step:.2f} V/cell")
print(f"screened uncompensated field: {field*10:.2f} MV/cm")
print(f"screened potential drop: {field*c:.3f} V/cell")
print(f"threshold: {threshold:.2f} cells = {threshold*c:.2f} nm")
print(f"first whole film above threshold: {math.floor(threshold)+1} cells")
for N in (3, 4, 6, 10, 20, 50):
    n = transferred(N)
    residual = (half - n)/(eps0*eps_r)
    print(f"N={N}: {n*area:.3f} e/cell, {n*1e14:.2e} cm^-2, "
          f"{residual*10:.2f} MV/cm")
for hops, charge, jump in covalent:
    print(f"chain hops {hops} eV: LaO {charge:.3f} e, jump {jump:.6f} e")
print(f"reversed termination: jump {p_jump:.6f} e")
print(f"mirror broken, hops 1.0, 1.5(1+-0.3) eV, stronger above LaO: jump {broken_jump:.4f} e")

# Size neglected effects with rough parameters for the same film
for value in (18.0, 30.0):
    cells = eps0*value*gap/(half*c)
    print(f"threshold for permittivity {value:.0f}: {cells:.2f} cells")
print(f"threshold shift for 0.3 eV offset: {0.3/(field*c):.2f} cells")
hb2 = sc.hbar**2/(sc.m_e*sc.e)*1e18  # hbar^2/electron mass, eV nm^2
m_plane, m_heavy, m_light, m_hole = 0.7, 7.0, 0.7, 2.0
eps_sto = 100.0


def confinement(n, mass):
    well_field = n/(eps0*eps_sto)
    return airy*(hb2/(2*mass))**(1/3)*well_field**(2/3)


def band_filling(n, mass):
    return math.pi*hb2*n/mass


def carrier_energy(n):
    return (confinement(n, m_heavy) + band_filling(n, m_plane)
            + band_filling(n, m_hole))


N = 10
n_simple = transferred(N)
n_corrected = brentq(lambda n: n - half + eps0*eps_r
                    * (gap + carrier_energy(n))/(N*c), 0, half)
assert 0 < n_corrected < n_simple
print(f"SrTiO3 masses, rough: plane {m_plane}, normal "
      f"{m_heavy} or {m_light} m_e")
print(f"surface hole mass, rough: {m_hole} m_e")
print(f"SrTiO3 high-field permittivity, rough: {eps_sto:.0f}")
print(f"N=10 with carrier energies except hole confinement: {n_corrected*area:.3f} e/cell")
print(f"heavy-mass confinement: {confinement(n_corrected, m_heavy):.3f} eV")
print(f"light-mass confinement: {confinement(n_corrected, m_light):.3f} eV")
print(f"electron filling energy: {band_filling(n_corrected, m_plane):.3f} eV")
print(f"hole filling energy: {band_filling(n_corrected, m_hole):.3f} eV")
thermal = sc.k*300/sc.e
print(f"thermal energy at 300 K: {thermal*1e3:.1f} meV")
print(f"N=10 charge change for that energy: "
      f"{eps0*eps_r*thermal/(N*c)*area:.4f} e/cell")
breakdown = 5.0
print(f"breakdown scale, rough: {breakdown:.1f} MV/cm")
print(f"uncompensated field/breakdown: {field*10/breakdown:.2f}")
print(f"N=10 residual field/breakdown: {gap/(N*c)*10/breakdown:.2f}")
lao_gap, tunnel_mass = 5.6, 0.5
mean_decay = quad(lambda x: math.sqrt(2*tunnel_mass/hb2*gap*x
                                     * (1-gap*x/lao_gap)), 0, 1)[0]
print(f"film gap and tunnel mass, rough: {lao_gap} eV, {tunnel_mass} m_e")
print(f"mean tunnelling decay constant: {mean_decay:.2f} nm^-1")
for N in (4, 10, 20):
    transmission = math.exp(-2*mean_decay*N*c)
    time = sc.h/(gap*sc.e*transmission)
    print(f"N={N}: tunnelling factor {transmission:.1e}, time {time:.1e} s")
print("done: every assertion held")
```

It prints:

```
in-plane lattice, rough: 0.3905 nm
film cell height, rough: 0.379 nm
film relative permittivity, rough: 24
transfer energy, rough: 3.2 eV
surface cell area: 0.1525 nm^2
required charge: 0.500 e/cell
required density: 3.279e+14 cm^-2
required charge density: 52.53 uC/cm2
bare potential drop: 22.49 V/cell
screened uncompensated field: 24.72 MV/cm
screened potential drop: 0.937 V/cell
threshold: 3.42 cells = 1.29 nm
first whole film above threshold: 4 cells
N=3: 0.000 e/cell, 0.00e+00 cm^-2, 24.72 MV/cm
N=4: 0.073 e/cell, 4.79e+13 cm^-2, 21.11 MV/cm
N=6: 0.215 e/cell, 1.41e+14 cm^-2, 14.07 MV/cm
N=10: 0.329 e/cell, 2.16e+14 cm^-2, 8.44 MV/cm
N=20: 0.415 e/cell, 2.72e+14 cm^-2, 4.22 MV/cm
N=50: 0.466 e/cell, 3.05e+14 cm^-2, 1.69 MV/cm
chain hops (0.0, 0.0) eV: LaO 1.000 e, jump 0.500000 e
chain hops (1.0, 1.5) eV: LaO 0.835 e, jump 0.500000 e
chain hops (2.0, 2.5) eV: LaO 0.698 e, jump 0.500000 e
reversed termination: jump -0.500000 e
mirror broken, hops 1.0, 1.5(1+-0.3) eV, stronger above LaO: jump 0.4446 e
threshold for permittivity 18: 2.56 cells
threshold for permittivity 30: 4.27 cells
threshold shift for 0.3 eV offset: 0.32 cells
SrTiO3 masses, rough: plane 0.7, normal 7.0 or 0.7 m_e
surface hole mass, rough: 2.0 m_e
SrTiO3 high-field permittivity, rough: 100
N=10 with carrier energies except hole confinement: 0.274 e/cell
heavy-mass confinement: 0.195 eV
light-mass confinement: 0.419 eV
electron filling energy: 0.616 eV
hole filling energy: 0.215 eV
thermal energy at 300 K: 25.9 meV
N=10 charge change for that energy: 0.0014 e/cell
breakdown scale, rough: 5.0 MV/cm
uncompensated field/breakdown: 4.94
N=10 residual field/breakdown: 1.69
film gap and tunnel mass, rough: 5.6 eV, 0.5 m_e
mean tunnelling decay constant: 3.48 nm^-1
N=4: tunnelling factor 2.6e-05, time 4.9e-11 s
N=10: tunnelling factor 3.5e-12, time 3.7e-04 s
N=20: tunnelling factor 1.2e-23, time 1.0e+08 s
done: every assertion held
```
